# Gillespie simulation of single-charge capture and neutrality of a nanometre grain: a program that tests the result

```python
# Result under test: a small grain in a plasma captures single electrons and ions
# at orbital-motion-limited (OML) rates
#     k = pi a^2 n vbar g(u),  g = 1-u (u <= 0, attracted),  g = exp(-u) (u > 0, repelled)
# with u = s Z E1/kT, s = -1 (electron) or +1 (ion), Z = grain charge number,
# E1 = e^2/(4 pi eps0 a), vbar = mean thermal speed. A Gillespie simulation of the
# charge gives, by residence time, the stationary neutral probability P0 of the
# birth-death chain, with a statistical variance S/T for observation time T.
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# ---------------- inputs (rough typical values, SI inside, eV for energies) ----
radius = 1e-9
n_ion = 1e16
depletion = 0.02                      # electron density / ion density
n_electron = depletion * n_ion
Te = 3.0                              # electron temperature, eV
gas_kelvin = 300.0
kB_eV = const.k / const.e
Ti = kB_eV * gas_kelvin               # ion temperature, eV
pressure_torr = 0.1
m_ion = 39.948 * const.atomic_mass    # argon
area = math.pi * radius**2
E1 = const.e / (4 * math.pi * const.epsilon_0 * radius)   # eV
charges = np.arange(-20, 3)
neutral = int(np.where(charges == 0)[0][0])


def mean_speed(T_eV, mass):
    return math.sqrt(8 * T_eV * const.e / (math.pi * mass))


def oml_factor(u):
    return 1 - u if u <= 0 else math.exp(-u)


def electron_rate(Z, density=n_electron):
    return area * density * mean_speed(Te, const.m_e) * oml_factor(-Z * E1 / Te)


def ion_rate(Z, T_eV=Ti):
    return area * n_ion * mean_speed(T_eV, m_ion) * oml_factor(Z * E1 / T_eV)


def stationary(down, up):
    """Distribution from zero net current across each link of the chain."""
    logs = np.concatenate(([0.0], np.cumsum(np.log(up[:-1]) - np.log(down[1:]))))
    weights = np.exp(logs - logs.max())
    return weights / weights.sum()


ke = np.array([electron_rate(int(Z)) for Z in charges])
ki = np.array([ion_rate(int(Z)) for Z in charges])
P = stationary(ke, ki)
P0 = P[neutral]

# ---------------- test: rates from the velocity integral -----------------------
for Z in (-3, -1, 0, 1):
    for sign, T, mass, dens, rate in ((-1, Te, const.m_e, n_electron, electron_rate(Z)),
                                      (1, Ti, m_ion, n_ion, ion_rate(Z))):
        u = sign * Z * E1 / T
        v_scale = math.sqrt(2 * T * const.e / mass)
        low = math.sqrt(max(u, 0.0))
        integral = quad(lambda x: 4 / math.sqrt(math.pi) * x * (x * x - u)
                        * math.exp(-x * x), low, low + 6, epsabs=0, limit=200)[0]
        assert abs(area * dens * v_scale * integral / rate - 1) < 1e-6

# ---------------- image force: capture condition at every distance ------------
# lengths in grain radii, energies in kT; c = E1/kT; zs = Z times projectile sign
r_grid = 1 + np.logspace(-4, 3, 700)


def critical_b2(x, c, zs):
    potential = c * (zs / r_grid - 1 / (2 * r_grid**2 * (r_grid**2 - 1)))
    x = np.atleast_1d(x)[:, None]
    return np.clip((r_grid**2 - r_grid**2 * potential / x).min(axis=1), 0, None)


def image_factor(c, zs):
    dt = 1 / 90
    t = (np.arange(900) + 0.5) * dt
    x = t * t
    return float(np.sum(2 * t * x * np.exp(-x) * critical_b2(x, c, zs)) * dt)


c_ion, c_el = E1 / Ti, E1 / Te
for c in (c_ion, c_el):
    assert abs(image_factor(c, 0) / (1 + math.sqrt(math.pi * c / 2)) - 1) < 3e-3


# ---------------- test: real orbits on both sides of the critical distance ----
def is_captured(b, energy, coulomb, image):
    """Plane orbit, unit mass; coulomb/r plus image potential; True if it hits."""
    start = 30.0
    surface = 1.1 if image else 1.0    # 1.1 lies inside every image barrier used
    pot = coulomb / start - image / (2 * start**2 * (start**2 - 1))
    v_t = b * math.sqrt(2 * energy) / start
    v_r = -math.sqrt(2 * (energy - pot) - v_t**2)

    def motion(t, y):
        r = math.hypot(y[0], y[1])
        force = coulomb / r**2 - image * (2 * r**3 - r) / (r**4 - r**2)**2
        return [y[2], y[3], force * y[0] / r, force * y[1] / r]

    def hit(t, y):
        return math.hypot(y[0], y[1]) - surface

    def turn(t, y):
        return y[0] * y[2] + y[1] * y[3]

    hit.terminal = turn.terminal = True
    turn.direction = 1
    sol = solve_ivp(motion, (0, 200), [start, 0, v_r, v_t], events=(hit, turn),
                    rtol=1e-8, atol=1e-10, max_step=0.02)
    assert sol.status == 1
    return len(sol.t_events[0]) > 0


orbit_cases = (
    (1.0, -c_ion, 0.0, 1 + c_ion),                      # ion, grain charge -1
    (2.0, c_el, 0.0, 1 - c_el / 2),                     # electron, grain charge -1
    (1.0, 0.0, c_ion, 1 + math.sqrt(2 * c_ion)),        # ion, neutral, image force
    (1.0, -c_ion, c_ion, critical_b2(1.0, c_ion, -1)[0]))
for energy, coulomb, image, b2 in orbit_cases:
    assert is_captured(0.98 * math.sqrt(b2), energy, coulomb, image)
    assert not is_captured(1.02 * math.sqrt(b2), energy, coulomb, image)

# ---------------- test: two competing exponential clocks ----------------------
clock_rng = np.random.default_rng(5)
rate_e, rate_i = ke[neutral - 1], ki[neutral - 1]
t_e = clock_rng.exponential(1 / rate_e, 400000)
t_i = clock_rng.exponential(1 / rate_i, 400000)
first, e_wins = np.minimum(t_e, t_i), t_e < t_i
K_sum = rate_e + rate_i
assert abs(first.mean() * K_sum - 1) < 0.01
assert abs(e_wins.mean() - rate_e / K_sum) < 0.005
assert abs(first[e_wins].mean() * K_sum - 1) < 0.015   # wait independent of winner

# ---------------- test: generator matrix against the product formula ----------
size = len(charges)
Q = np.zeros((size, size))
for k in range(size):
    if k > 0:
        Q[k, k - 1] = ke[k]
    if k < size - 1:
        Q[k, k + 1] = ki[k]
    Q[k, k] = -Q[k].sum()
balance = Q.T.copy()
balance[-1] = 1.0
rhs = np.zeros(size)
rhs[-1] = 1.0
assert np.max(np.abs(np.linalg.solve(balance, rhs) - P)) < 1e-9

# variance constant S: link formula against the fundamental matrix
S = 0.0
for k in range(size - 1):
    G = -P0 * P[:k + 1].sum() if k < neutral else P0 * P[k + 1:].sum()
    S += 2 * G * G / (P[k] * ki[k])
deviation = (charges == 0) - P0
h = np.linalg.solve(np.outer(np.ones(size), P) - Q, deviation)
assert abs(2 * np.sum(P * deviation * h) / S - 1) < 1e-7
corr_time = S / (2 * P0 * (1 - P0))


# ---------------- Gillespie simulation -----------------------------------------
def next_event(k_e, k_i, u1, u2):
    total = k_e + k_i
    return -math.log(1 - u1) / total, (-1 if u2 * total < k_e else 1)


def simulate(batches, window, seed):
    draw = random.Random(seed).random
    e_list, i_list = ke.tolist(), ki.tolist()
    e_list[0] = 0.0                    # closed ends, far outside the visited range
    i_list[-1] = 0.0
    residence = np.zeros((batches, size))
    departures = [0] * size
    k = neutral
    for batch in range(batches):
        t, stay = 0.0, [0.0] * size
        while True:
            wait, step = next_event(e_list[k], i_list[k], draw(), draw())
            if t + wait >= window:
                stay[k] += window - t
                break
            t += wait
            stay[k] += wait
            departures[k] += 1
            k += step
        residence[batch] = stay
    return residence, np.array(departures)


n_batch, window = 400, 3.0
residence, departures = simulate(n_batch, window, 12345)
total_time = n_batch * window
measured = residence.sum(axis=0) / total_time
batch_fraction = residence[:, neutral] / window
predicted_error = math.sqrt(S / total_time)
batch_error = batch_fraction.std(ddof=1) / math.sqrt(n_batch)
event_fraction = departures[neutral] / departures.sum()
event_theory = P0 * (ke + ki)[neutral] / np.sum(P * (ke + ki))
assert abs(measured[neutral] - P0) < 4 * predicted_error
assert np.max(np.abs(measured - P)) < 0.005
assert abs(batch_error / predicted_error - 1) < 0.15   # 400 batches: 3.5 % scatter
assert abs(event_fraction - event_theory) < 0.005
assert abs(event_theory - P0) > 20 * predicted_error   # the two averages differ

# ---------------- derived quantities and neglected effects ---------------------
mean_Z = float(np.sum(P * charges))
rms_Z = math.sqrt(np.sum(P * charges**2) - mean_Z**2)
Z_balance = brentq(lambda z: electron_rate(z) - ion_rate(z), -10, -0.01)
grain_density = (n_ion - n_electron) / abs(mean_Z)
P0_equal = stationary(ke / depletion, ki)[neutral]

enh_e = np.array([image_factor(c_el, -int(Z)) for Z in charges])
enh_i = np.array([image_factor(c_ion, int(Z)) for Z in charges])
base_e = area * n_electron * mean_speed(Te, const.m_e)
base_i = area * n_ion * mean_speed(Ti, m_ion)
P_image = stationary(base_e * enh_e, base_i * enh_i)
P0_stick = stationary(0.5 * ke, ki)[neutral]
ki_hot = np.array([ion_rate(int(Z), 2 * Ti) for Z in charges])
P0_hot = stationary(ke, ki_hot)[neutral]

n_excited, yield_excited = 1e16, 1.0          # rough density, upper-bound yield
uv_flux, yield_uv = 1e19, 0.01                # rough, per m^2 s
ejection = area * (n_excited * mean_speed(Ti, m_ion) * yield_excited
                   + uv_flux * yield_uv)
P0_eject = stationary(ke, ki + ejection)[neutral]

work_function = 4.0                           # eV, rough
binding = [work_function - (N - 0.5) * E1 for N in range(1, 6)]
N_max = sum(b > 0 for b in binding)
kept = charges >= -N_max
P_bound = stationary(ke[kept], ki[kept])
P0_bound = P_bound[charges[kept] == 0][0]

gas_density = pressure_torr * const.torr / (const.k * gas_kelvin)
free_path = 1 / (gas_density * 1e-18)         # rough charge-exchange cross section
trap_radius = E1 * radius / (1.5 * Ti)
collision_ratio = (4 * math.pi / 3 * trap_radius**3 / free_path
                   / (area * oml_factor(-c_ion)))
debye_ion = math.sqrt(const.epsilon_0 * Ti / (n_ion * const.e))
wavelength = const.hbar / math.sqrt(2 * const.m_e * Te * const.e)

# ---------------- output ---------------------------------------------------------
print(f"grain radius {radius*1e9:.1f} nm; E1 = {E1:.4f} eV")
print(f"Te = {Te:.2f} eV; Ti = {Ti:.5f} eV ({gas_kelvin:.0f} K)")
print(f"n_i = {n_ion*1e-6:.2e} cm^-3; n_e = {n_electron*1e-6:.2e} cm^-3")
print(f"E1/kTe = {c_el:.4f}; E1/kTi = {c_ion:.3f}")
print(f"mean speeds: electron {mean_speed(Te, const.m_e):.4e} m/s,"
      f" ion {mean_speed(Ti, m_ion):.2f} m/s")
print("Z, electron rate (1/s), ion rate (1/s), P exact, P simulated")
for Z in range(1, -6, -1):
    k = neutral + Z
    print(f"{Z:+d}  {ke[k]:.2f}  {ki[k]:.4g}  {P[k]:.6f}  {measured[k]:.6f}")
print("trace: Z, u1, u2, wait (ms), change of Z")
trace_draw, k = random.Random(7).random, neutral
for _ in range(5):
    u1, u2 = trace_draw(), trace_draw()
    wait, step = next_event(ke[k], ki[k], u1, u2)
    print(f"{charges[k]:+d}  {u1:.4f}  {u2:.4f}  {wait*1e3:.4f}  {step:+d}")
    k += step
print(f"simulated time {total_time:.0f} s in {n_batch} windows;"
      f" events {departures.sum()}")
print(f"neutral fraction, simulated: {measured[neutral]:.5f}")
print(f"neutral fraction, stationary formula: {P0:.5f}")
print(f"standard error: predicted {predicted_error:.5f}, batches {batch_error:.5f}")
print(f"variance constant S = {S*1e3:.4f} ms; correlation time {corr_time*1e3:.4f} ms")
print(f"event fraction from Z=0: simulated {event_fraction:.5f},"
      f" formula {event_theory:.5f}")
print(f"mean neutral visit {1e3/(ke+ki)[neutral]:.4f} ms")
print(f"mean Z = {mean_Z:.4f}; rms spread {rms_Z:.4f}")
print(f"Z from continuous current balance = {Z_balance:.4f}")
print(f"grain density for quasineutrality {grain_density*1e-6:.3e} cm^-3")
print(f"neutral fraction if n_e = n_i: {P0_equal:.3e}")
print("NEGLECTED EFFECTS")
for Z in (0, -1):
    k = neutral + Z
    print(f"image rate gain at Z={Z}: electron"
          f" {enh_e[k]/oml_factor(-Z*c_el):.3f},"
          f" ion {enh_i[k]/oml_factor(Z*c_ion):.3f}")
print(f"with image force: neutral {P_image[neutral]:.4f},"
      f" Z=+1 {P_image[neutral+1]:.4f}, Z=-1 {P_image[neutral-1]:.4f}")
print(f"neutral fraction, electron sticking 0.5: {P0_stick:.4f}")
print(f"neutral fraction, ions at {2*gas_kelvin:.0f} K: {P0_hot:.4f}")
print(f"ejection by excited atoms and UV {ejection:.2f} 1/s: neutral {P0_eject:.4f}")
print("binding of electron N=1..5 (eV): " + ", ".join(f"{b:.2f}" for b in binding))
print(f"neutral fraction with at most {N_max} extra electrons: {P0_bound:.4f}")
print(f"pressure {pressure_torr:.2f} Torr; ion free path {free_path*1e6:.1f} um")
print(f"ion trapping radius {trap_radius*1e9:.2f} nm;"
      f" collisional/OML ion capture at Z=-1: {collision_ratio:.5f}")
print(f"ion Debye length {debye_ion*1e6:.2f} um;"
      f" grain spacing {grain_density**(-1/3)*1e6:.2f} um")
print(f"reduced electron wavelength at kTe {wavelength*1e9:.4f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
grain radius 1.0 nm; E1 = 1.4400 eV
Te = 3.00 eV; Ti = 0.02585 eV (300 K)
n_i = 1.00e+10 cm^-3; n_e = 2.00e+08 cm^-3
E1/kTe = 0.4800; E1/kTi = 55.700
mean speeds: electron 1.1592e+06 m/s, ion 398.75 m/s
Z, electron rate (1/s), ion rate (1/s), P exact, P simulated
+1  1077.90  8.082e-24  0.004819  0.004914
+0  728.32  12.53  0.414693  0.415770
-1  450.68  710.3  0.425219  0.424658
-2  278.87  1408  0.136100  0.135673
-3  172.56  2106  0.018024  0.017801
-4  106.78  2804  0.001109  0.001149
-5  66.08  3501  0.000034  0.000034
trace: Z, u1, u2, wait (ms), change of Z
+0  0.3238  0.1508  0.5282  -1
-1  0.6509  0.0724  0.9066  -1
-2  0.5359  0.3657  0.4550  +1
-1  0.0580  0.5074  0.0515  +1
+0  0.0375  0.4336  0.0516  -1
simulated time 1200 s in 400 windows; events 1293095
neutral fraction, simulated: 0.41577
neutral fraction, stationary formula: 0.41469
standard error: predicted 0.00060, batches 0.00060
variance constant S = 0.4320 ms; correlation time 0.8899 ms
event fraction from Z=0: simulated 0.28515, formula 0.28444
mean neutral visit 1.3498 ms
mean Z = -0.7513; rms spread 0.7687
Z from continuous current balance = -0.7206
grain density for quasineutrality 1.304e+10 cm^-3
neutral fraction if n_e = n_i: 1.264e-05
NEGLECTED EFFECTS
image rate gain at Z=0: electron 1.868, ion 10.354
image rate gain at Z=-1: electron 2.105, ion 1.905
with image force: neutral 0.3879, Z=+1 0.0278, Z=-1 0.3901
neutral fraction, electron sticking 0.5: 0.6159
neutral fraction, ions at 600 K: 0.3115
ejection by excited atoms and UV 12.84 1/s: neutral 0.4175
binding of electron N=1..5 (eV): 3.28, 1.84, 0.40, -1.04, -2.48
neutral fraction with at most 3 extra electrons: 0.4152
pressure 0.10 Torr; ion free path 310.7 um
ion trapping radius 37.13 nm; collisional/OML ion capture at Z=-1: 0.00388
ion Debye length 11.95 um; grain spacing 4.25 um
reduced electron wavelength at kTe 0.1127 nm
ALL CHECKS PASSED
```
